# Apparent emissivity of a hot wafer facing a diffuse reflector: test program

```python
"""Effective emissivity of a hot opaque wafer facing a cold diffuse reflector.

Result under test:  e_eff = e / (1 - R*(1 - e))
  e      wafer emissivity at the pyrometer wavelength
  R      reflectivity of the diffuse reflector
  e_eff  radiance leaving the wafer / blackbody radiance at wafer temperature
Radiances are in units of that blackbody radiance; irradiances are divided
by pi. Lengths are in mm, temperatures in K.
Independent roads: radiosity integral equation for finite discs, random rays
traced backwards from the pyrometer, and numerical inversion of Planck's law.
"""
import numpy as np
from scipy.constants import h, c, k
from scipy.integrate import quad
from scipy.optimize import brentq

e, R = 0.7, 0.95
T_wafer, T_reflector, T_lamp = 1300.0, 400.0, 3000.0
wavelength = 950e-9                      # m
radius, gap, hole = 150.0, 10.0, 1.0     # mm
c2 = h * c / k                           # m K
rng = np.random.default_rng(12345)


def effective(emissivity, reflectivity):
    return emissivity / (1 - reflectivity * (1 - emissivity))


def follow_bounces(emissivity, reflectivity, extra=0.0, count=400):
    """Add up light leaving the wafer, one round trip at a time."""
    leaving = emissivity + (1 - emissivity) * extra
    total = 0.0
    for _ in range(count):
        total += leaving
        at_wafer = reflectivity * leaving
        leaving = (1 - emissivity) * at_wafer
    return total


def planck(T):
    return 2 * h * c**2 / wavelength**5 / np.expm1(c2 / (wavelength * T))


def reading(relative_radiance, setting=1.0):
    """Temperature shown by a pyrometer with the given emissivity setting."""
    target = relative_radiance * planck(T_wafer)
    return brentq(lambda T: np.log(setting * planck(T) / target),
                  500.0, 3000.0, xtol=1e-10)


def ring_kernel(r, s, d):
    """Share of diffuse light at r exchanged with ring s, per unit ds."""
    A = r**2 + s**2 + d**2
    return 2 * d**2 * s * A / (A**2 - 4 * r**2 * s**2)**1.5


def radiosity_centre(d, hole_radius):
    """Leaving and incoming light at wafer centre; cold black surroundings."""
    edges = np.concatenate(([0.0, hole], np.linspace(2.5, radius, 60)))
    x, w = np.polynomial.legendre.leggauss(8)
    half = np.diff(edges) / 2
    middle = (edges[1:] + edges[:-1]) / 2
    r = (middle[:, None] + half[:, None] * x).ravel()
    weight = (half[:, None] * w).ravel()
    K = ring_kernel(r[:, None], r[None, :], d) * weight
    local_R = np.where(r < hole_radius, 0.0, R)
    system = np.eye(r.size) - (1 - e) * K @ (local_R[:, None] * K)
    wafer_light = np.linalg.solve(system, np.full(r.size, e))
    reflector_light = local_R * (K @ wafer_light)
    incoming = np.sum(ring_kernel(0.0, r, d) * weight * reflector_light)
    return e + (1 - e) * incoming, incoming


def diffuse_step(n):
    u, v = rng.random(n), rng.random(n)
    return gap * np.sqrt(u / (1 - u)) * np.exp(2j * np.pi * v)


def absorbed_fraction(n, tilt, mirror_wafer):
    """Rays enter through the hole centre; tilt is tan(angle to normal)."""
    step = np.full(n, gap * tilt, dtype=complex)
    place = step.copy()
    absorbed = 0
    while place.size:
        survives = rng.random(place.size) >= e
        absorbed += place.size - np.count_nonzero(survives)
        place, step = place[survives], step[survives]
        if not mirror_wafer:
            step = diffuse_step(place.size)
        place = place + step
        on_plate = (abs(place) > hole) & (abs(place) < radius)
        place = place[on_plate & (rng.random(place.size) < R)]
        step = diffuse_step(place.size)
        place = place + step
        on_wafer = abs(place) < radius
        place, step = place[on_wafer], step[on_wafer]
    return absorbed / n


# Closed form against the explicit bounce sum
e_eff = effective(e, R)
denominator = 1 - R * (1 - e)
assert abs(follow_bounces(e, R) - e_eff) < 1e-12
assert abs(e_eff - 0.98) < 0.002
shortfall = (1 - e) * (1 - R) / denominator
assert abs(1 - follow_bounces(e, R) - shortfall) < 1e-12

# Ring kernel against its definition as an azimuthal integral
direct = quad(lambda p: gap**2 * 23.0 / np.pi /
              (20.0**2 + 23.0**2 - 2 * 20 * 23 * np.cos(p) + gap**2)**2,
              0, np.pi, epsabs=1e-13)[0] * 2
assert abs(direct / ring_kernel(20.0, 23.0, gap) - 1) < 1e-7

# Finite discs approach the closed form as the gap closes
light_5, _ = radiosity_centre(5.0, 0.0)
light_2, incoming_2 = radiosity_centre(2.5, 0.0)
error_5, error_2 = e_eff - light_5, e_eff - light_2
assert 0 < error_2 < 4e-4
assert 3.5 < error_5 / error_2 < 4.5
net_loss = e * (1 - R) / denominator
assert abs(light_2 - incoming_2 - net_loss) < 1e-3

# Real gap and hole: radiosity against backward ray tracing
e_edge, _ = radiosity_centre(gap, 0.0)
e_real, _ = radiosity_centre(gap, hole)
rays = 1_000_000
e_rays = absorbed_fraction(rays, 0.0, False)
ray_error = np.sqrt(e_real * (1 - e_real) / rays)
assert abs(e_rays - e_real) < 4 * ray_error
assert e_real < e_edge < e_eff

# Mirror-like wafer: the normal view sees the hole, a tilted view does not
tilt = 0.2
e_mirror_normal = absorbed_fraction(rays, 0.0, True)
e_mirror_tilted = absorbed_fraction(rays, tilt, True)
assert abs(e_mirror_normal - e) < 4 * np.sqrt(e * (1 - e) / rays)
assert abs(e_mirror_tilted - e_eff) < 0.005

# Sensitivity to wafer emissivity by finite differences
delta = 1e-5
sensitivity = (1 - R) / denominator
numeric = (np.log(follow_bounces(e * (1 + delta), R)) -
           np.log(follow_bounces(e * (1 - delta), R))) / (2 * delta)
assert abs(numeric - sensitivity) < 1e-7

# Planck inversion against the Wien-limit temperature formula
T_open, T_cavity = reading(e), reading(e_eff)
for value, shown in ((e, T_open), (e_eff, T_cavity)):
    wien = 1 / (1 / T_wafer + wavelength / c2 * np.log(1 / value))
    assert abs(wien - shown) < 1e-3

# Pyrometer calibrated for e but used on another wafer
e_other = 0.6
shift_open = reading(e_other, e) - T_wafer
shift_cavity = reading(effective(e_other, R), e_eff) - T_wafer
assert abs(shift_cavity) < 0.1 * abs(shift_open)

# Lamp leakage that raises the reading by one kelvin
lamp_ratio = planck(T_lamp) / planck(T_wafer)
wanted = planck(T_cavity + 1.0) / planck(T_wafer)
leak = (wanted * denominator - e) / ((1 - e) * lamp_ratio)
with_leak = follow_bounces(e, R, leak * lamp_ratio)
assert abs(reading(with_leak) - T_cavity - 1.0) < 1e-6

# Emission by the reflector itself
reflector_source = (1 - R) * planck(T_reflector) / planck(T_wafer)
reflector_share = (1 - e) * reflector_source / denominator
# A large source is used so that the test is not lost in rounding
assert abs(follow_bounces(e, R, 0.01) - e_eff
           - (1 - e) * 0.01 / denominator) < 1e-12
assert reflector_share < 1e-9

R_aged = 0.90
e_aged = effective(e, R_aged)

print(f"wafer emissivity e: {e:.2f}")
print(f"reflector reflectivity R: {R:.2f}")
print(f"wafer temperature: {T_wafer:.0f} K")
print(f"pyrometer wavelength: {wavelength * 1e9:.0f} nm")
print(f"wafer radius, gap, hole radius: {radius:.0f}, {gap:.0f}, {hole:.0f} mm")
print(f"reflector, lamp temperature: {T_reflector:.0f}, {T_lamp:.0f} K")
print(f"round-trip factor R(1-e): {R * (1 - e):.4f}")
print(f"denominator 1-R(1-e): {denominator:.4f}")
for n in range(1, 5):
    print(f"sum of first {n} terms: {follow_bounces(e, R, count=n):.5f}")
print(f"effective emissivity: {e_eff:.5f}")
print(f"shortfall from blackbody: {shortfall:.5f}")
print(f"incoming light G / B: {R * e_eff:.5f}")
print(f"net band loss / B, with reflector: {net_loss:.5f}")
print(f"relative sensitivity to e: {sensitivity:.5f}")
print(f"c2: {c2:.6f} m K")
print(f"c2/(wavelength T): {c2 / (wavelength * T_wafer):.3f}")
print(f"reading, open wafer: {T_open:.2f} K")
print(f"reading error, open wafer: {T_open - T_wafer:.2f} K")
print(f"reading, with reflector: {T_cavity:.2f} K")
print(f"reading error, with reflector: {T_cavity - T_wafer:.2f} K")
for value in (0.3, 0.5, 0.9):
    enhanced = effective(value, R)
    print(f"e={value:.1f}: e_eff {enhanced:.4f}, "
          f"error {reading(enhanced) - T_wafer:.2f} K")
print(f"calibrated at {e:.1f}, used at {e_other:.1f}, open: {shift_open:.2f} K")
print(f"same, with reflector: {shift_cavity:.2f} K")
print(f"disc solution, gap 5 mm, no hole: {light_5:.5f}")
print(f"disc solution, gap 2.5 mm, no hole: {light_2:.5f}")
print(f"ratio of their errors: {error_5 / error_2:.2f}")
print(f"disc solution, gap 10 mm, no hole: {e_edge:.5f}")
print(f"disc solution, gap 10 mm, with hole: {e_real:.5f}")
print(f"ray tracing, gap 10 mm, with hole: {e_rays:.5f}")
print(f"ray tracing standard error: {ray_error:.5f}")
print(f"edge and hole shift reading by: {reading(e_real) - T_cavity:.2f} K")
print(f"mirror wafer, normal view: {e_mirror_normal:.4f}")
print(f"mirror wafer, tilted view: {e_mirror_tilted:.4f}")
print(f"tilt angle: {np.degrees(np.arctan(tilt)):.1f} degrees")
print(f"mirror, normal view shifts reading by: {T_open - T_cavity:.2f} K")
print(f"effective emissivity at R={R_aged:.2f}: {e_aged:.5f}")
print(f"ageing shifts reading by: {reading(e_aged) - T_cavity:.2f} K")
print(f"reflector emission, added J / B: {reflector_share:.1e}")
print(f"lamp / wafer blackbody radiance: {lamp_ratio:.0f}")
print(f"lamp leak fraction for +1 K: {leak:.2e}")
print(f"optical thickness for that leak, normal incidence: {np.log(1 / leak):.1f}")
print("verified")
```

Output:

```
wafer emissivity e: 0.70
reflector reflectivity R: 0.95
wafer temperature: 1300 K
pyrometer wavelength: 950 nm
wafer radius, gap, hole radius: 150, 10, 1 mm
reflector, lamp temperature: 400, 3000 K
round-trip factor R(1-e): 0.2850
denominator 1-R(1-e): 0.7150
sum of first 1 terms: 0.70000
sum of first 2 terms: 0.89950
sum of first 3 terms: 0.95636
sum of first 4 terms: 0.97256
effective emissivity: 0.97902
shortfall from blackbody: 0.02098
incoming light G / B: 0.93007
net band loss / B, with reflector: 0.04895
relative sensitivity to e: 0.06993
c2: 0.014388 m K
c2/(wavelength T): 11.650
reading, open wafer: 1261.38 K
reading error, open wafer: -38.62 K
reading, with reflector: 1297.64 K
reading error, with reflector: -2.36 K
e=0.3: e_eff 0.8955, error -12.20 K
e=0.5: e_eff 0.9524, error -5.42 K
e=0.9: e_eff 0.9945, error -0.62 K
calibrated at 0.7, used at 0.6, open: -16.98 K
same, with reflector: -1.29 K
disc solution, gap 5 mm, no hole: 0.97810
disc solution, gap 2.5 mm, no hole: 0.97880
ratio of their errors: 4.14
disc solution, gap 10 mm, no hole: 0.97505
disc solution, gap 10 mm, with hole: 0.97215
ray tracing, gap 10 mm, with hole: 0.97183
ray tracing standard error: 0.00016
edge and hole shift reading by: -0.78 K
mirror wafer, normal view: 0.6994
mirror wafer, tilted view: 0.9752
tilt angle: 11.3 degrees
mirror, normal view shifts reading by: -36.26 K
effective emissivity at R=0.90: 0.95890
ageing shifts reading by: -2.30 K
reflector emission, added J / B: 8.7e-14
lamp / wafer blackbody radiance: 741
lamp leak fraction for +1 K: 2.84e-05
optical thickness for that leak, normal incidence: 10.5
verified
```
